\section*{Self-energy and RPA correlation energy of the Hubbard dimer}

\section*{The system}

Two electrons occupy two equivalent sites. The Hamiltonian is
\begin{equation}
H=-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .
\end{equation}
With $n_i=n_{i\uparrow}+n_{i\downarrow}$ and $n_{i\sigma}^2=n_{i\sigma}$ one has $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$. The repulsion is therefore also
\begin{equation}
V=\frac U2\sum_i\left(n_i^2-n_i\right),
\label{eq:V}
\end{equation}
a spin-independent pair interaction $v_{ij}=U\delta_{ij}$. RPA here means direct RPA with this $v$: a sum of bubbles without exchange between them. The reference is the spin-restricted, site-symmetric Hartree--Fock determinant. For $U>2t$ it is not the lowest determinant: a spin-polarized one lies lower ($-0.667t$ against $-0.5t$ at $U=3t$). All correlation energies below are measured from the restricted determinant. All frequency functions are time-ordered, $\hbar=1$, and $\eta\to0^+$. The worked example has $U=3t$, with energies in units of $t$.

\section*{Part (a): the reference Green function}

\textbf{Question.} Find the mean-field orbitals and $G_0$. Show that, measured from mid-gap, $G_0$ does not change when $U$ is replaced by $\lambda U$.

\textbf{Answer.} The hopping matrix has the eigenvectors
\begin{equation}
\phi_b=\tfrac1{\sqrt2}(1,1),\qquad \phi_a=\tfrac1{\sqrt2}(1,-1),
\end{equation}
with eigenvalues $-t$ and $+t$. Both electrons occupy $\phi_b$, so $\langle n_i\rangle=1$ and the density matrix of one spin has diagonal elements $1/2$. The Hartree potential is $U\langle n_i\rangle=U$. Exchange acts within one spin and, because $v$ is local, only on the diagonal; it contributes $-U/2$. The sum is $U/2$ on both sites. It shifts both levels equally and leaves the orbitals alone. At coupling $\lambda$ the shift is $\lambda U/2$, again uniform. Measured from mid-gap, the levels are at every $\lambda$
\begin{equation}
\varepsilon_b=-t,\qquad \varepsilon_a=t,\qquad \Delta=\varepsilon_a-\varepsilon_b=2t .
\end{equation}
With $s=(1,-1)$ the orbital projectors are $(P_b)_{ij}=\frac12$ and $(P_a)_{ij}=\frac12s_is_j$. For each spin,
\begin{equation}
G_0(\omega)=\frac{P_b}{\omega-\varepsilon_b-i\eta}+\frac{P_a}{\omega-\varepsilon_a+i\eta}.
\label{eq:G0}
\end{equation}
The occupied pole lies above the real axis and the empty one below it.

\section*{Part (b): pole and residues of the screened interaction}

\textbf{Question.} Evaluate the bubble
\begin{equation}
\chi^0_{ij}(\omega)=-2i\int\frac{d\nu}{2\pi}\,G_{0,ij}(\nu+\omega)\,G_{0,ji}(\nu),
\label{eq:bubble}
\end{equation}
solve the RPA equation $\chi=\chi^0+\chi^0v\chi$, and find the poles and residues of $W_c=v\chi v$.

\textbf{Answer.} The factor 2 in \eqref{eq:bubble} is the spin sum. A product of two occupied parts has both poles above the axis, and a product of two empty parts has both below. Each decays as $\nu^{-2}$, so closing the contour on the side without poles gives zero. For the mixed terms we close above:
\begin{align}
\int\frac{d\nu}{2\pi}\frac{1}{(\nu+\omega-\varepsilon_a+i\eta)(\nu-\varepsilon_b-i\eta)}&=\frac{i}{\omega-\Delta+i\eta},\\
\int\frac{d\nu}{2\pi}\frac{1}{(\nu+\omega-\varepsilon_b-i\eta)(\nu-\varepsilon_a+i\eta)}&=\frac{-i}{\omega+\Delta-i\eta}.
\end{align}
Both carry the site factor $(P_a)_{ij}(P_b)_{ij}=s_is_j/4$. Multiplication by $-2i$ gives
\begin{equation}
\chi^0_{ij}=\frac{s_is_j}{2}\left[\frac1{\omega-\Delta+i\eta}-\frac1{\omega+\Delta-i\eta}\right]=s_is_j\,\frac{\Delta}{\omega^2-\Delta^2},
\end{equation}
where the last form leaves the infinitesimals understood.

Write $\chi^0_{ij}=x_0s_is_j$ and $\chi_{ij}=x\,s_is_j$. Since $\sum_ks_k^2=2$, the RPA equation becomes $x=x_0+2Ux_0x$, so
\begin{equation}
x=\frac{x_0}{1-2Ux_0}=\frac{\Delta}{\omega^2-\Omega^2},\qquad \Omega^2=\Delta^2+2U\Delta .
\label{eq:Omega}
\end{equation}
Splitting this into partial fractions and multiplying by $U^2$,
\begin{equation}
W_{c,ij}=s_is_jR\left[\frac1{\omega-\Omega+i\eta}-\frac1{\omega+\Omega-i\eta}\right],\qquad R=\frac{U^2\Delta}{2\Omega}.
\label{eq:W}
\end{equation}
The residues at $\pm\Omega$ are $\pm R\,s_is_j$. The mode moves charge from one site to the other. Repulsion opposes this and raises its energy from $\Delta$ to $\Omega$. For attractive $U$ the pole would soften and reach zero at $U=-\Delta/2=-t$, beyond which $\Omega^2<0$ and the direct-RPA construction fails.

In the example, $\Delta=2$ and
\[
\Omega=\sqrt{2^2+2\cdot3\cdot2}=4,\qquad R=\frac{3^2\cdot2}{2\cdot4}=2.25
\]
in units of $t$ and $t^2$ respectively.

\section*{Part (c): the correlation self-energy}

\textbf{Question.} Evaluate
\begin{equation}
\Sigma_{c,ij}(\omega)=\frac{i}{2\pi}\int d\omega'\,G_{0,ij}(\omega+\omega')\,W_{c,ij}(\omega')
\label{eq:GW}
\end{equation}
and interpret its two poles.

\textbf{Answer.} $W_c$ falls off as $\omega'^{-2}$ and $G_0$ as $\omega'^{-1}$, so no convergence factor is needed. As a function of $\omega'$, the empty part of $G_0$ has its pole below the axis. Its product with the first term of \eqref{eq:W} has both poles below and vanishes. With the second term we close above, around $\omega'=-\Omega+i\eta$:
\begin{equation}
\frac{i}{2\pi}\,(2\pi i)\,\frac{-R}{\omega-\Omega-\varepsilon_a+i\eta}=\frac{R}{\omega-\varepsilon_a-\Omega+i\eta}.
\end{equation}
The occupied part has its pole above the axis, so only the first term of \eqref{eq:W} contributes. Closing below, around $\omega'=\Omega-i\eta$, brings a minus sign from the clockwise direction:
\begin{equation}
\frac{i}{2\pi}\,(-2\pi i)\,\frac{R}{\omega+\Omega-\varepsilon_b-i\eta}=\frac{R}{\omega-\varepsilon_b+\Omega-i\eta}.
\end{equation}
The site factors are $(P_a)_{ij}s_is_j=\frac12=(P_b)_{ij}$ and $(P_b)_{ij}s_is_j=(P_a)_{ij}$. The projectors are exchanged:
\begin{equation}
\boxed{\;\Sigma_c(\omega)=\frac{R\,P_b}{\omega-\varepsilon_a-\Omega+i\eta}+\frac{R\,P_a}{\omega-\varepsilon_b+\Omega-i\eta}\;}
\label{eq:Sigma}
\end{equation}
The charge mode is odd under exchange of the sites. An electron in the even orbital therefore couples to an odd electron plus one quantum of the mode, at energy $\varepsilon_a+\Omega$. The odd orbital couples to a hole in $\phi_b$ plus one quantum, at $\varepsilon_b-\Omega$.

In the example these poles lie at $1+4=5$ and $-1-4=-5$. At the unperturbed levels,
\[
\Sigma_{bb}(\varepsilon_b)=\frac{2.25}{-1-5}=-0.375,\qquad
\Sigma_{aa}(\varepsilon_a)=\frac{2.25}{1+5}=+0.375 .
\]
To first order in $\Sigma_c$, with its frequency dependence neglected, the gap grows from $2$ to $2.75$. A direct numerical convolution at the imaginary frequency $\omega=it$ gives $\Sigma_{bb}=-0.4327-0.0865i$, and \eqref{eq:Sigma} gives the same value.

\section*{Part (d): from the self-energy to an energy}

\textbf{Question.} Define, with the spin sum included in $\mathrm{Tr}$,
\begin{equation}
\tfrac12\mathrm{Tr}[\Sigma_cG_0]=\frac12\cdot2\int\frac{d\omega}{2\pi i}\sum_{ij}\Sigma_{c,ij}(\omega)G_{0,ji}(\omega).
\label{eq:trace}
\end{equation}
Show that in RPA $\lambda\,dE_c/d\lambda=\frac12\mathrm{Tr}[\Sigma_c^\lambda G_0]$, where $\Sigma_c^\lambda$ is built with $\lambda U$. Then evaluate the trace at $\lambda=1$.

\textbf{Answer.} Let $E(\lambda)$ be the ground-state energy with interaction $\lambda V$. The Hellmann--Feynman theorem gives $dE/d\lambda=\langle V\rangle_\lambda$. The determinant is the same at every $\lambda$, so the Hartree--Fock energy has the derivative $\langle V\rangle_0$. Site symmetry fixes $\langle n_i\rangle=1$ in both states. With $\delta n_i=n_i-1$, equation \eqref{eq:V} gives
\begin{equation}
\frac{dE_c}{d\lambda}=\frac U2\sum_i\left(\langle\delta n_i^2\rangle_\lambda-\langle\delta n_i^2\rangle_0\right).
\label{eq:HF}
\end{equation}
The time-ordered response is $\chi_{ij}(\tau)=-i\langle T\,\delta n_i(\tau)\delta n_j(0)\rangle$, so $\langle\delta n_i^2\rangle=i\int\frac{d\omega}{2\pi}\chi_{ii}(\omega)$. Hence
\begin{equation}
\frac{dE_c}{d\lambda}=\frac i2\int\frac{d\omega}{2\pi}\,\mathrm{tr}\left[v(\chi_\lambda-\chi^0)\right],
\label{eq:AC}
\end{equation}
with $\mathrm{tr}$ over sites. The approximation enters when $\chi_\lambda$ is taken from RPA. Then $\chi_\lambda-\chi^0=\chi^0\lambda v\chi_\lambda$. Multiplying \eqref{eq:AC} by $\lambda$ and using $W_c^\lambda=\lambda^2v\chi_\lambda v$,
\begin{equation}
\lambda\frac{dE_c}{d\lambda}=\frac i2\int\frac{d\omega}{2\pi}\,\mathrm{tr}\left[\chi^0W_c^\lambda\right].
\label{eq:chiW}
\end{equation}
On the other side, insert \eqref{eq:GW} into \eqref{eq:trace}. By \eqref{eq:bubble}, $\int d\omega\,G_{0,ij}(\omega+\omega')G_{0,ji}(\omega)=i\pi\chi^0_{ij}(\omega')$, so
\begin{equation}
\tfrac12\mathrm{Tr}[\Sigma_c^\lambda G_0]=\frac1{2\pi i}\cdot\frac i{2\pi}\cdot i\pi\int d\omega'\sum_{ij}\chi^0_{ij}W^\lambda_{c,ij}
=\frac i{4\pi}\int d\omega'\,\mathrm{tr}[\chi^0W_c^\lambda],
\end{equation}
where the symmetry of $W_c$ was used. This is \eqref{eq:chiW}. The proof needs the same $G_0$ in the bubble and in the trace at every $\lambda$; it does not cover a $G$ dressed by $\Sigma_c$.

For the value at $\lambda=1$ we close \eqref{eq:trace} above the axis. In the bonding channel the enclosed pole belongs to $G_0$, at $\varepsilon_b$. In the antibonding channel it belongs to $\Sigma_c$, at $\varepsilon_b-\Omega$:
\begin{equation}
\tfrac12\mathrm{Tr}[\Sigma_cG_0]=\frac{R}{\varepsilon_b-\varepsilon_a-\Omega}+\frac{R}{\varepsilon_b-\Omega-\varepsilon_a}=-\frac{2R}{\Omega+\Delta}=-\frac{U^2\Delta}{\Omega(\Omega+\Delta)} .
\end{equation}
From \eqref{eq:Omega}, $(\Omega-\Delta)(\Omega+\Delta)=2U\Delta$, so $U\Delta/(\Omega+\Delta)=(\Omega-\Delta)/2$ and
\begin{equation}
\tfrac12\mathrm{Tr}[\Sigma_cG_0]=-\frac U2\left(1-\frac\Delta\Omega\right).
\label{eq:Eint}
\end{equation}
The example gives $-\frac32(1-\frac24)=-0.75$, half from each channel. The antibonding share is $-0.375$, although $\Sigma_{aa}(\varepsilon_a)=+0.375$: closing the contour below instead, around the pole of $G_0$ at $\varepsilon_a$, gives this share as $-\Sigma_{aa}(\varepsilon_a)$, the minus sign coming from the clockwise direction.

Equation \eqref{eq:HF} gives the physical reading. Closing $i\int\frac{d\omega}{2\pi}\chi_{ii}$ above the axis gives $\langle\delta n_i^2\rangle=\Delta/(2\Omega)$, against $1/2$ in the determinant. Repulsion suppresses the charge fluctuation; in RPA the factor is two for the example.

\section*{Part (e): the coupling-strength integral}

\textbf{Question.} Integrate the result of part (d) over $\lambda$ to obtain $E_c$. Check the example by hand from a few values of the integrand.

\textbf{Answer.} Replacing $U$ by $\lambda U$ in \eqref{eq:Eint} and dividing by $\lambda$ gives
\begin{equation}
\frac{dE_c}{d\lambda}=-\frac U2+\frac{U\Delta}{2\Omega_\lambda},\qquad \Omega_\lambda^2=\Delta^2+2\lambda U\Delta .
\end{equation}
Differentiating the second relation, $2\Omega_\lambda\,d\Omega_\lambda/d\lambda=2U\Delta$, so $U\Delta/\Omega_\lambda=d\Omega_\lambda/d\lambda$. The integrand is a total derivative, and with $\Omega_0=\Delta$
\begin{equation}
\boxed{\;E_c=\int_0^1\frac{d\lambda}{\lambda}\,\tfrac12\mathrm{Tr}[\Sigma_c^\lambda G_0]=\tfrac12\left(\Omega-\Delta-U\right)\;}
\label{eq:Ec}
\end{equation}
The factor $1/\lambda$ is harmless, because the trace starts at order $\lambda^2$.

For $U=3t$ the values are
\begin{center}
\begin{tabular}{cccc}
$\lambda$ & $\Omega_\lambda/t$ & $\frac12\mathrm{Tr}[\Sigma_c^\lambda G_0]/t$ & integrand$/t$\\
0.25 & 2.6458 & $-0.0915$ & $-0.3661$\\
0.50 & 3.1623 & $-0.2757$ & $-0.5513$\\
0.75 & 3.6056 & $-0.5010$ & $-0.6679$\\
1.00 & 4.0000 & $-0.7500$ & $-0.7500$
\end{tabular}
\end{center}
and the integrand vanishes at $\lambda=0$. Simpson's rule gives
\[
-\frac{0.25}{3}\left[4(0.3661)+2(0.5513)+4(0.6679)+0.7500\right]=-0.499 ,
\]
while \eqref{eq:Ec} gives $\frac12(4-2-3)=-0.5$. The small difference is the error of the five-point rule; a finer quadrature gives $-0.50000000$.

\section*{Part (f): the plasmon formula}

\textbf{Question.} Set up the RPA matrices $A$ and $B$ for the two spin-conserving transitions $b\to a$, and evaluate $E_c^{\rm pl}=\frac12\left(\sum_n\Omega_n-\mathrm{tr}A\right)$. Compare with part (e).

\textbf{Answer.} The coupling of two transition densities is, for any pair of spins,
\begin{equation}
K=U\sum_i\left(\phi_b(i)\phi_a(i)\right)^2=U\left(\tfrac14+\tfrac14\right)=\frac U2 .
\end{equation}
In direct RPA every element of $B$ is $K$, and $A=\Delta\,\mathbf 1+B$. The RPA equations are
\begin{equation}
AX+BY=\Omega_nX,\qquad BX+AY=-\Omega_nY .
\end{equation}
Their difference and sum are
\begin{equation}
(A-B)(X-Y)=\Omega_n(X+Y),\qquad (A+B)(X+Y)=\Omega_n(X-Y).
\end{equation}
Here $A-B=\Delta\,\mathbf 1$, so $X+Y$ is an eigenvector of $A+B$ and $\Omega_n^2$ is $\Delta$ times its eigenvalue. The spin-symmetric vector $(1,1)$ has eigenvalue $2K$ of $B$, hence $\Delta+4K=\Delta+2U$ of $A+B$, and $\Omega_1^2=\Delta(\Delta+2U)=\Omega^2$. The spin-antisymmetric vector $(1,-1)$ has eigenvalue zero of $B$, and $\Omega_2=\Delta$: it carries no charge and is not screened. This is a property of direct RPA; the exact triplet excitation falls as $U$ grows and is $t$, not $2t$, at $U=3t$. With $\mathrm{tr}A=2\Delta+U$,
\begin{equation}
E_c^{\rm pl}=\tfrac12\left(\Omega+\Delta-2\Delta-U\right)=\tfrac12(\Omega-\Delta-U),
\end{equation}
which is \eqref{eq:Ec}. The coupling integral of the self-energy thus equals the RPA zero-point energy $\frac12\sum_n\Omega_n$ minus $\frac12\mathrm{tr}A$.

In the example the RPA energies are $4$ and $2$, and $\mathrm{tr}A=7$, so $E_c^{\rm pl}=\frac12(6-7)=-0.5$.

\section*{Part (g): what the energy contains, and how good it is}

\textbf{Question.} (i) Split $E_c$ into interaction and hopping parts, and say what is lost if the coupling integral is omitted. (ii) Find the exact correlation energy and compare it with RPA at weak coupling, at strong coupling and at $U=3t$.

\textbf{Answer (i).} With $\partial\Omega/\partial U=\Delta/\Omega$,
\begin{equation}
U\frac{\partial E_c}{\partial U}=\frac U2\left(\frac\Delta\Omega-1\right)=\tfrac12\mathrm{Tr}[\Sigma_cG_0].
\end{equation}
The trace at full coupling is the interaction part alone. Since $E_c$ is homogeneous of degree one in $(t,U)$, the remainder is $t\,\partial E_c/\partial t$, the cost in hopping energy of avoiding double occupation. In RPA it equals $(\Omega-\Delta)^2/(4\Omega)$, which grows without bound ($2.28t$ at $U=40t$), whereas the exact hopping cost stays below $2t$; at large $U$ the RPA value is therefore unphysical. In the example, $-0.50=-0.75+0.25$. Omitting the integral omits the $+0.25$. At small $U$ the trace is $-U^2/(4t)$ while $E_c=-U^2/(8t)$, so the omission doubles the result. At $U=0.01t$ the computed ratio is $1.995$.

\textbf{Answer (ii).} The even two-electron states are $\phi_b^2$ and $\phi_a^2$, each with spins paired. All matrix elements of $V$ among them equal $U/2$, so
\begin{equation}
H_{\rm even}=\begin{pmatrix}-2t+U/2&U/2\\U/2&2t+U/2\end{pmatrix},\qquad E_0=\frac U2-\sqrt{4t^2+\frac{U^2}4}.
\end{equation}
The odd states with one electron of each spin lie at $0$ and $U$, above $E_0<0$. Subtracting the restricted Hartree--Fock energy $-2t+U/2$,
\begin{equation}
E_c^{\rm exact}=2t-\sqrt{4t^2+U^2/4}.
\end{equation}

At weak coupling this is $-U^2/(16t)$, half the RPA value; at $U=0.01t$ the computed ratio is $1.990$. To second order, direct RPA sums $-\frac12K^2/(2\Delta)$ over four pairs of spins, giving $-U^2/(8t)$. Two of these pairs have equal spins. They would lift two electrons of the same spin out of one orbital, which the Pauli principle forbids. Exchange terms cancel them, and direct RPA has no such terms.

For the general comparison set $x=\sqrt{1+U/t}$, so that $\Omega=2tx$ and $U=t(x^2-1)$. Then
\begin{equation}
E_c=\frac t2\left(2x-2-x^2+1\right)=-\frac t2(x-1)^2 .
\end{equation}
Equality with the exact result requires $2+\frac12(x-1)^2=\sqrt{4+\frac14(x^2-1)^2}$. Both sides are positive; squaring and subtracting 4 gives
\begin{equation}
2(x-1)^2+\tfrac14(x-1)^4=\tfrac14(x-1)^2(x+1)^2 .
\end{equation}
For $U>0$ we divide by $(x-1)^2/4$ and find $8+(x-1)^2=(x+1)^2$, so $x=2$ and $U=3t$. The example sits at the one crossing of the two curves. Its exact value is also $-0.5$, but this agreement is accidental. The exact interaction part is $U\,\partial E_c^{\rm exact}/\partial U=-(U^2/4)/\sqrt{4t^2+U^2/4}=-2.25/2.5=-0.9$, which leaves $+0.4$ for the hopping part, against $-0.75$ and $+0.25$ in RPA. The two errors cancel at this $U$, and the totals separate on either side:
\begin{center}
\begin{tabular}{ccc}
$U/t$ & $E_c/t$, RPA & $E_c/t$, exact\\
1 & $-0.0858$ & $-0.0616$\\
3 & $-0.5000$ & $-0.5000$\\
8 & $-2.0000$ & $-2.4721$
\end{tabular}
\end{center}
Below the crossing RPA overbinds; above it, RPA underbinds. At strong coupling
\begin{equation}
E_c\simeq-\frac U2+\sqrt{tU}-t,\qquad E_c^{\rm exact}\simeq-\frac U2+2t .
\end{equation}
The leading terms agree, but the error of RPA grows as $\sqrt{tU}$. The equality of the two routes to $E_c$ is a property of RPA at every $U>0$; the accuracy of that energy is a separate matter. The numerical output below contains the poles, residues, self-energies, tables and ratios used here; the first-order gap, the Simpson sum and the exact split into $-0.9$ and $+0.4$ are the hand evaluations shown above.

\section*{Computed values}
\begin{verbatim}
All energies in units of t, measured from mid-gap
hopping t = 1.0000, repulsion U = 3.0000
bonding level = -1.0000, antibonding level = 1.0000
bare gap D = 2.0000
uniform mean-field shift (removed) = 1.5000
RPA pole Omega = 4.0000
RPA matrix roots = 2.0000, 4.0000
residue R (units t^2) = 2.2500
pole of bonding Sigma = 5.0000
pole of antibonding Sigma = -5.0000
Sigma_bb at bonding level = -0.3750
Sigma_aa at antibonding level = 0.3750
Sigma_bb(i t), convolution = -0.432692-0.086538j
Sigma_bb(i t), pole formula = -0.432692-0.086538j
lambda, Omega_lambda, (1/2)Tr[Sigma G0], same divided by lambda
  0.25  2.645751  -0.091527  -0.366107
  0.50  3.162278  -0.275658  -0.551317
  0.75  3.605551  -0.500962  -0.667950
  1.00  4.000000  -0.750000  -0.750000
E_c, coupling integral = -0.50000000
E_c, plasmon formula = -0.50000000
E_c, logarithmic frequency formula = -0.50000000
interaction part at lambda = 1: -0.750000
hopping part = 0.250000
U, E_c coupling integral, E_c plasmon, E_c exact
  1.0  -0.085786  -0.085786  -0.061553
  3.0  -0.500000  -0.500000  -0.500000
  8.0  -2.000000  -2.000000  -2.472136
U where RPA and exact E_c cross = 3.000000
U = 0.01: ratio RPA/exact E_c = 1.9901
U = 0.01: ratio (1/2)Tr[Sigma G0]/E_c = 1.9950
\end{verbatim}
